**Piecewise linearity of the ensemble energy: cluster, silicon atom and interface defect**

For integer energies E_M that are convex in the electron number M, the zero-temperature ensemble energy is E(J+ω) = (1−ω)E_J + ωE_(J+1), with J an integer and 0 ≤ ω ≤ 1. The program minimizes the energy of a 16-state interacting cluster over density matrices with number coherences allowed, and asserts agreement with this line to within 10⁻⁵ eV at four mean numbers. It also asserts the supporting-line inequality and the bounds E − kT ln D ≤ F ≤ E, where F is the free energy, kT the thermal energy and D the Fock-space dimension. For a silicon atom with a frozen core, full configuration interaction in the cc-pVDZ basis gives convex energies for 0 to 5 valence electrons. A model dangling bond at the Si/SiO2 interface has slopes of 0.3 and 0.8 eV, and the slope of a parabola through its integer energies misses the upper level by 0.25 eV at N = 2. With stronger lattice coupling the effective repulsion becomes −0.3 eV, and the lowest ensemble at N = 1, with the silicon bands left out, is an equal mixture of the empty and doubly occupied states. The output also sizes the effects of temperature (without the bands, and with the lattice at its minimum in each charge state), vertical transitions, a single charged neighbour and carrier capture.

## Numerical verification

```python
"""
Result under test: for a number-conserving Hamiltonian H whose lowest energies
E_M (M = integer electron number) are convex in M, the zero-temperature ensemble
energy E(N) = min Tr(Gamma H), with Tr Gamma = 1 and Tr(Gamma n) = N, is
    E(J + w) = (1 - w) E_J + w E_(J+1),   J integer, 0 <= w <= 1.
Gamma: density matrix on Fock space; n: number operator; mu: chemical potential;
kT: thermal energy; F: Helmholtz free energy. Energies in eV unless stated.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, linprog, minimize, minimize_scalar
from scipy.special import logsumexp
from pyscf import ao2mo, fci, gto, scf

K_B = const.k / const.e
HARTREE = const.physical_constants["Hartree energy in eV"][0]


def chord(energies, number):
    """Derived formula: straight line between neighbouring integers."""
    j = min(int(np.floor(number)), len(energies) - 2)
    w = number - j
    return (1 - w) * energies[j] + w * energies[j + 1]


def best_weights(counts, energies, number):
    """Minimum of sum p_M E_M over all weights with the given mean number."""
    res = linprog(energies, A_eq=[np.ones(len(counts)), counts],
                  b_eq=[1.0, number], bounds=(0, None), method="highs")
    assert res.success
    return res.fun, res.x


def two_site_cluster(site, repulsion, hop, between):
    """Two orbitals with spin: Hamiltonian and number operators (16 states)."""
    lower, sign, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
    ops = []
    for i in range(4):
        op = np.eye(1)
        for k in range(4):
            op = np.kron(op, sign if k < i else lower if k == i else one)
        ops.append(op)
    occ = [a.T @ a for a in ops]
    n1, n2 = occ[0] + occ[1], occ[2] + occ[3]
    ham = site[0] * n1 + site[1] * n2 + between * n1 @ n2
    ham = ham + repulsion[0] * occ[0] @ occ[1] + repulsion[1] * occ[2] @ occ[3]
    for s in range(2):
        ham = ham - hop * (ops[s].T @ ops[s + 2] + ops[s + 2].T @ ops[s])
    return ham, n1, n2


def sector(ham, number_op, m):
    idx = np.where(np.abs(np.diag(number_op) - m) < 1e-9)[0]
    return idx, np.linalg.eigh(ham[np.ix_(idx, idx)])


def density_matrix_minimum(ham, number_op, number, rng):
    """Direct search over Gamma = A A^T / Tr(A A^T), number coherences allowed."""
    dim, cols = len(ham), 4

    def mean(flat, op):
        a = flat.reshape(dim, cols)
        return np.sum(a * (op @ a)) / np.sum(a * a)

    def slope(flat, op):
        a = flat.reshape(dim, cols)
        return (2 * (op @ a - mean(flat, op) * a) / np.sum(a * a)).ravel()

    best = np.inf
    for _ in range(3):
        start = rng.normal(size=dim * cols)
        start /= np.linalg.norm(start)
        res = minimize(mean, start, args=(ham,), jac=slope, method="SLSQP",
                       constraints={"type": "eq",
                                    "fun": lambda x: mean(x, number_op) - number,
                                    "jac": lambda x: slope(x, number_op)},
                       options={"ftol": 1e-12, "maxiter": 1000})
        if abs(mean(res.x, number_op) - number) < 1e-7:
            best = min(best, res.fun)
    return best


def thermal(levels, counts, degeneracy, kt, number):
    """Grand-canonical state with the given mean number."""
    levels, counts = np.asarray(levels), np.asarray(counts)

    def weights(mu):
        x = np.log(degeneracy) - (levels - mu * counts) / kt
        return np.exp(x - logsumexp(x)), logsumexp(x)

    mu = brentq(lambda m: weights(m)[0] @ counts - number, -20, 20, xtol=1e-14)
    p, log_z = weights(mu)
    return mu, p, p @ levels, -kt * log_z + mu * number


# ---- interacting cluster: the definition against the straight line ----
rng = np.random.default_rng(4)
site, repulsion, hop, between = (0.3, 0.6), (0.5, 0.8), 0.4, 0.1
ham, n1, n2 = two_site_cluster(site, repulsion, hop, between)
total = n1 + n2
cluster = np.array([sector(ham, total, m)[1][0][0] for m in range(5)])
assert np.all(np.diff(cluster, 2) > 0)
print("Cluster site energies, repulsions (eV):", site, repulsion)
print("Cluster hopping, intersite repulsion (eV):", hop, between)
print("Cluster E_M, M=0..4 (eV):", np.round(cluster, 5))
for number in (0.4, 1.5, 2.0, 2.7):
    direct = density_matrix_minimum(ham, total, number, rng)
    line = chord(cluster, number)
    assert abs(direct - line) < 1e-5
    print(f"  N={number}: density-matrix minimum {direct:.5f}, line {line:.5f} eV")
for j in range(4):
    mu = cluster[j + 1] - cluster[j]
    floor = np.linalg.eigvalsh(ham - mu * total)[0]
    assert abs(floor - (cluster[j] - mu * j)) < 1e-10

# ---- thermal bounds: E - kT ln D <= F <= E, and convergence as T -> 0 ----
all_levels, all_counts = [], []
for m in range(5):
    vals = sector(ham, total, m)[1][0]
    all_levels += list(vals)
    all_counts += [m] * len(vals)
ground = chord(cluster, 1.5)
for kt in (0.1, 0.02, 0.004):
    _, _, inner, free = thermal(all_levels, all_counts, np.ones(16), kt, 1.5)
    assert ground - kt * np.log(16) <= free <= ground and inner >= ground - 1e-10
    print(f"  N=1.5, kT={kt} eV: F-E={free-ground:.5f}, "
          f"lower bound {-kt*np.log(16):.5f} eV")
assert abs(free - ground) < 0.012

# ---- real Coulomb system: silicon atom, valence full CI, frozen Si4+ core ----
mol = gto.M(atom="Si 0 0 0", basis="cc-pvdz", charge=4, spin=0, verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged
active = mf.mo_coeff[:, 5:]
norb = active.shape[1]
h1 = active.T @ (mf.get_hcore() + mf.get_veff()) @ active
eri = ao2mo.kernel(mol, active)
atom = [0.0, np.linalg.eigvalsh(h1)[0]]
for spins in ([(1, 1)], [(2, 1)], [(2, 2), (3, 1)], [(3, 2), (4, 1)]):
    found = []
    for nelec in spins:
        solver = fci.direct_spin1.FCI()
        solver.verbose, solver.conv_tol, solver.max_cycle = 0, 1e-9, 200
        found.append(solver.kernel(h1, eri, norb, nelec)[0])
    atom.append(min(found))
atom = np.array(atom) * HARTREE
assert np.all(np.diff(atom, 2) > 0)
for number in (0.5, 2.3, 3.5, 4.5):
    assert abs(best_weights(np.arange(6), atom, number)[0] - chord(atom, number)) < 1e-6
print("Si atom: active orbitals", norb)
print("Si atom E_M from Si4+, M=0..5 valence electrons (eV):", np.round(atom, 3))
print("Si atom slopes E_(M+1)-E_M (eV):", np.round(np.diff(atom), 3))
print(f"Si atom I={atom[3]-atom[4]:.3f}, A={atom[4]-atom[5]:.3f}, "
      f"I-A={atom[3]+atom[5]-2*atom[4]:.3f} eV")

# ---- interface dangling bond with a classical lattice coordinate x ----
orbital, bare_u, coupling, gap = 0.5, 0.9, 0.4, 1.1   # rough typical regime, eV


def at_lattice(m, x, w):
    return orbital * m + bare_u * m * (m - 1) / 2 + w * (x * x / 2 - m * x)


def relaxed(w):
    return np.array([minimize_scalar(lambda x: at_lattice(m, x, w)).fun
                     for m in range(3)])


bond = relaxed(coupling)
levels = np.diff(bond)
u_eff = levels[1] - levels[0]
assert abs(u_eff - (bare_u - coupling)) < 1e-8
print("Dangling bond: orbital energy, bare U, lattice coupling, gap (eV):",
      orbital, bare_u, coupling, gap)
print("Relaxed E_0, E_1, E_2 (eV):", np.round(bond, 4))
print(f"Levels +/0 and 0/- above valence edge: {levels[0]:.3f}, {levels[1]:.3f} eV; "
      f"U_eff={u_eff:.3f} eV")
with_bands = np.array([bond[0], *bond, bond[2] + gap])   # hole / extra band electron
assert np.all(np.diff(with_bands, 2) > 0)
print("Slopes with band edges included (eV):", np.round(np.diff(with_bands), 3))
for number in (0.25, 0.5, 1.0, 1.5, 1.75):
    value, p = best_weights(np.arange(-1, 4), with_bands, number)
    assert abs(value - chord(bond, number)) < 1e-7
    print(f"  N={number}: E={value:.4f} eV, weights of M=0,1,2: "
          + ", ".join(f"{abs(q):.2f}" for q in p[1:4]))

# ---- meaning of a fraction: two distant centres share three electrons ----
weak = 1e-4
pair, na, nb = two_site_cluster((bond[1], bond[1]), (u_eff, u_eff), weak, 0.0)
idx, (vals, vecs) = sector(pair, na + nb, 3)
prob = vecs[:, 0] ** 2
site_count = np.diag(na)[idx]
mean_a, double_a = prob @ site_count, prob @ (np.abs(site_count - 2) < 1e-9)
assert abs(vals[0] / 2 - chord(bond, 1.5)) < 2 * weak
assert abs(mean_a - 1.5) < 1e-6 and abs(double_a - 0.5) < 1e-6
print(f"Two centres, 3 electrons, hopping {weak} eV: energy per centre {vals[0]/2:.4f} eV")
print(f"  mean number on one centre {mean_a:.3f}, probability of two {double_a:.3f}")

# ---- parabola through the correct integer energies ----
para = np.poly1d(np.polyfit([0, 1, 2], bond, 2))
sag = para(1.5) - chord(bond, 1.5)
slope_error = para.deriv()(2.0) - levels[1]
assert abs(sag + u_eff / 8) < 1e-8 and abs(slope_error - u_eff / 2) < 1e-8
assert abs(para.deriv()(1.0) - levels[1] + u_eff / 2) < 1e-8
print(f"Parabola: sag at N=1.5 {sag:.4f} eV; slope at N=1 {para.deriv()(1.0):.3f}, "
      f"at N=2 {para.deriv()(2.0):.3f} eV")
print(f"  slope error at N=2 against the 0/- level: {slope_error:.3f} eV")

# ---- stronger lattice coupling: convexity fails, the hull skips M=1 ----
strong = 1.2
neg = relaxed(strong)
neg_u = neg[0] + neg[2] - 2 * neg[1]
hull, p_neg = best_weights(np.arange(3), neg, 1.0)
assert neg_u < 0 and abs(hull - (neg[0] + neg[2]) / 2) < 1e-7 and p_neg[1] < 1e-7
print(f"Negative-U case, coupling {strong} eV: E_M (eV)", np.round(neg, 4),
      f"U_eff={neg_u:.3f} eV")
print(f"  N=1: ensemble {hull:.4f} eV, below E_1 by {neg[1]-hull:.4f} eV")

# ---- sizes of neglected effects ----
spin_g = np.array([1.0, 2.0, 1.0])
for temp in (300.0, 400.0):
    kt = K_B * temp
    mu, p, inner, free = thermal(bond, [0, 1, 2], spin_g, kt, 1.5)
    assert abs(mu - (levels[1] + kt * np.log(2))) < 1e-5
    mu_w = thermal(bond, [0, 1, 2], spin_g, kt, 1.2)[0]
    assert abs(mu_w - levels[1] - kt * np.log(0.2 * 2 / 0.8)) < 1e-5
    mu1, p1, inner1, _ = thermal(bond, [0, 1, 2], spin_g, kt, 1.0)
    assert abs(mu1 - levels.mean()) < 1e-6
    print(f"T={temp:.0f} K: kT={kt:.4f} eV; N=1.5: mu={mu:.4f}, "
          f"F-E={free-chord(bond,1.5):.4f}, <H>-E={inner-chord(bond,1.5):.1e} eV")
    print(f"  N=1: mu={mu1:.4f} eV, weight of M=2 {p1[2]:.1e}, "
          f"<H>-E={inner1-bond[1]:.1e} eV")
frozen = np.diff([at_lattice(m, 1.0, coupling) for m in range(3)])
assert abs(frozen[1] - frozen[0] - bare_u) < 1e-10
print("Vertical slopes at the M=1 geometry (eV):", np.round(frozen, 3),
      f"; shift of upper level {frozen[1]-levels[1]:.3f} eV")
density_cm2, eps_si, eps_ox = 1e12, 11.7, 3.9           # rough typical values
spacing = 1 / np.sqrt(density_cm2 * 1e4)
neighbour = const.e / (4 * np.pi * const.epsilon_0 * (eps_si + eps_ox) / 2 * spacing)
print(f"Centre density {density_cm2:.0e} cm^-2, permittivities {eps_si}, {eps_ox}: "
      f"spacing {spacing*1e9:.1f} nm")
print(f"  unscreened shift from one charged neighbour {neighbour:.4f} eV")
cross_cm2, speed_cm_s, carriers_cm3 = 1e-15, 1e7, 1e18  # rough typical values
rate = cross_cm2 * speed_cm_s * carriers_cm3
width = const.hbar * rate / const.e
print(f"Capture: {cross_cm2:.0e} cm2, {speed_cm_s:.0e} cm/s, {carriers_cm3:.0e} cm^-3: "
      f"rate {rate:.1e} 1/s, width {width:.1e} eV")
assert max(neighbour, width, K_B * 400) < u_eff / 5
print("all good")
```

Output:

```
Cluster site energies, repulsions (eV): (0.3, 0.6) (0.5, 0.8)
Cluster hopping, intersite repulsion (eV): 0.4 0.1
Cluster E_M, M=0..4 (eV): [0.      0.0228  0.36728 1.7     3.5    ]
  N=0.4: density-matrix minimum 0.00912, line 0.00912 eV
  N=1.5: density-matrix minimum 0.19504, line 0.19504 eV
  N=2.0: density-matrix minimum 0.36728, line 0.36728 eV
  N=2.7: density-matrix minimum 1.30018, line 1.30018 eV
  N=1.5, kT=0.1 eV: F-E=-0.10475, lower bound -0.27726 eV
  N=1.5, kT=0.02 eV: F-E=-0.02079, lower bound -0.05545 eV
  N=1.5, kT=0.004 eV: F-E=-0.00416, lower bound -0.01109 eV
Si atom: active orbitals 13
Si atom E_M from Si4+, M=0..5 valence electrons (eV): [   0.     -44.569  -77.708  -93.798 -101.751 -102.481]
Si atom slopes E_(M+1)-E_M (eV): [-44.569 -33.139 -16.09   -7.953  -0.73 ]
Si atom I=7.953, A=0.730, I-A=7.222 eV
Dangling bond: orbital energy, bare U, lattice coupling, gap (eV): 0.5 0.9 0.4 1.1
Relaxed E_0, E_1, E_2 (eV): [0.  0.3 1.1]
Levels +/0 and 0/- above valence edge: 0.300, 0.800 eV; U_eff=0.500 eV
Slopes with band edges included (eV): [0.  0.3 0.8 1.1]
  N=0.25: E=0.0750 eV, weights of M=0,1,2: 0.75, 0.25, 0.00
  N=0.5: E=0.1500 eV, weights of M=0,1,2: 0.50, 0.50, 0.00
  N=1.0: E=0.3000 eV, weights of M=0,1,2: 0.00, 1.00, 0.00
  N=1.5: E=0.7000 eV, weights of M=0,1,2: 0.00, 0.50, 0.50
  N=1.75: E=0.9000 eV, weights of M=0,1,2: 0.00, 0.25, 0.75
Two centres, 3 electrons, hopping 0.0001 eV: energy per centre 0.6999 eV
  mean number on one centre 1.500, probability of two 0.500
Parabola: sag at N=1.5 -0.0625 eV; slope at N=1 0.550, at N=2 1.050 eV
  slope error at N=2 against the 0/- level: 0.250 eV
Negative-U case, coupling 1.2 eV: E_M (eV) [ 0.  -0.1 -0.5] U_eff=-0.300 eV
  N=1: ensemble -0.2500 eV, below E_1 by 0.1500 eV
T=300 K: kT=0.0259 eV; N=1.5: mu=0.8179, F-E=-0.0269, <H>-E=2.5e-10 eV
  N=1: mu=0.5500 eV, weight of M=2 3.2e-05, <H>-E=1.6e-05 eV
T=400 K: kT=0.0345 eV; N=1.5: mu=0.8239, F-E=-0.0358, <H>-E=3.1e-08 eV
  N=1: mu=0.5500 eV, weight of M=2 3.5e-04, <H>-E=1.8e-04 eV
Vertical slopes at the M=1 geometry (eV): [0.1 1. ] ; shift of upper level 0.200 eV
Centre density 1e+12 cm^-2, permittivities 11.7, 3.9: spacing 10.0 nm
  unscreened shift from one charged neighbour 0.0185 eV
Capture: 1e-15 cm2, 1e+07 cm/s, 1e+18 cm^-3: rate 1.0e+10 1/s, width 6.6e-06 eV
all good
```
